Spurious metallic filling of a half-filled defect band in supercells

**Question**

I am calculating a defect with one electron in a level inside the gap. The supercell is cubic, so the periodic images form a simple-cubic lattice and the level becomes a band. With hopping t between neighbouring images, my exercise says that metallic filling lowers the energy by about 2.0 t per defect, and that occupying all k-points equally removes this lowering.

I can write down the band, but I am stuck after that. Its bottom is at −6t, so where does 2.0 come from? And why may I occupy states above the Fermi level, when the lowest energy is surely the right one? I would also like to know how large the effect is in a cell of a few hundred atoms, say of SiC.

**Answer**

The lowest energy of the periodic array is the right answer to a different question. You want the energy of one isolated defect, and an isolated defect has no neighbour to bond with. The number 2.0 measures the bonding that metallic filling creates between the images.

**The band and its Fermi level**

Assume one orbital |R⟩ per cell, orthogonal to its images, with the isolated level as the zero of energy. The Hamiltonian has matrix elements −t, t > 0, between nearest neighbours. The potential is held fixed, so "energy" below means the sum of occupied one-electron energies. With k in units of 1/L, where L is the defect spacing, and R in units of L, the Bloch state N^(−1/2) Σ_R e^{ik·R}|R⟩ has energy

ε(k) = −t Σ_δ e^{ik·δ} = −2t (cos kx + cos ky + cos kz),

because the six neighbours δ come in opposite pairs. Write ⟨…⟩ for the average over the Brillouin zone. Each cosine averages to zero, so ⟨ε⟩ = 0.

Adding π to all three components of k reverses every cosine, so ε(k + Q) = −ε(k) with Q = (π,π,π). The density of states is therefore symmetric about zero. One electron per cell fills half of the spin-degenerate band, which places the Fermi level at ε = 0.

**Metallic filling**

With two spins and θ the step function,

E_met = 2⟨ε θ(−ε)⟩.

Split the two averages we know into positive and negative parts:

⟨ε⟩ = ⟨ε θ(ε)⟩ + ⟨ε θ(−ε)⟩ = 0,
⟨|ε|⟩ = ⟨ε θ(ε)⟩ − ⟨ε θ(−ε)⟩.

Subtracting the second line from the first gives 2⟨ε θ(−ε)⟩ = −⟨|ε|⟩, and hence

E_met = −⟨|ε|⟩.

The band bottom at −6t is one point of the zone. What counts is the mean distance of the band from its centre.

**Why the mean distance is about 2t**

Two moments give a hand estimate. Since ⟨cos²⟩ = 1/2 and ⟨cos⁴⟩ = 3/8, and odd powers average to zero,

⟨ε²⟩ = 4t² × 3 × 1/2 = 6t²,
⟨ε⁴⟩ = 16t⁴ [3 × 3/8 + 6 × 3 × (1/2)²] = 90t⁴.

In the second line, 3 × 3/8 comes from the fourth powers. The other term comes from three pairs of cosines, each with multinomial factor 6.

These moments already bracket the answer. The Cauchy–Schwarz inequality gives ⟨|ε|⟩ ≤ ⟨ε²⟩^(1/2) = 2.449 t. For the lower side, write ε² = |ε|^(2/3) |ε|^(4/3) and use Hölder's inequality:

⟨ε²⟩ ≤ ⟨|ε|⟩^(2/3) ⟨ε⁴⟩^(1/3), so ⟨|ε|⟩ ≥ ⟨ε²⟩^(3/2)/⟨ε⁴⟩^(1/2) = 1.549 t.

For an estimate inside the bracket, note that ε is a sum of three independent, equally distributed terms. If it were Gaussian with variance σ² = 6t², we would have ⟨|ε|⟩ = σ√(2/π) = 1.954 t. The leading correction uses the excess g = 90/36 − 3 = −1/2. With y = ε/σ and φ(y) the unit Gaussian, the corrected density is

φ(y)[1 + (g/24)(y⁴ − 6y² + 3)].

The averages of |y|, |y|³ and |y|⁵ over φ are √(2/π) times 1, 2 and 8. The correction polynomial therefore contributes √(2/π)(8 − 12 + 3) = −√(2/π), and

⟨|ε|⟩ ≈ 1.954 t × (1 − g/24) = 1.954 t × (1 + 1/48) = 1.995 t.

For a precise value, start from

|x| = (2/π) ∫₀^∞ (1 − cos xs)/s² ds.

To see this, substitute u = |x|s, which brings out a factor |x|. Integration by parts turns the remaining integral of (1 − cos u)/u² into that of sin u/u, which is π/2.

Now set x = ε(k) and average over k. The density of states is even, so ⟨cos sε⟩ = ⟨e^{isε}⟩, which factorizes into three equal averages over one angle. Each is the Bessel function J₀(2ts), by its definition as the average of e^{iz cos θ} over θ. With u = 2ts we have ds/s² = 2t du/u², and so

⟨|ε|⟩ = (4t/π) ∫₀^∞ [1 − J₀(u)³]/u² du = (4t/π) × 1.5746 = 2.005 t.

A direct sum over a 160×160×160 mesh gives the same 2.005 t. This is the "about 2.0 t" of your exercise.

**What uniform occupation does**

Give every k the occupation 1/2 per spin. The electron number is still one per defect, and

E_uni = 2 × (1/2)⟨ε⟩ = 0,

which is the isolated level. To see why this is more than a convenient cancellation, look at the one-electron density matrix per spin, with f(k) the occupation:

ρ(R,R′) = ⟨f(k) e^{ik·(R−R′)}⟩.

For f = 1/2 this is 1/2 when R = R′ and zero otherwise. That is the density matrix of separate defects, each holding half an electron of either spin, with no bond between them.

Metallic filling has the same diagonal but also a nearest-neighbour element p. Six neighbours and two spins give

E_met = 2 × 6 × (−t) × p = −12tp, so p = 2.005/12 = 0.167.

The lowering is bond energy between a defect and its own images. Minimizing the energy over occupations finds these bonds because the supercell offers them. Uniform occupation is not the ground state of the array, and it is not meant to be.

If you already have an unpolarized metallic calculation, you can apply the same correction to its band energy afterwards, at fixed potential:

ΔE = ⟨ε⟩ − Σ_{k,σ} w_k f_{kσ} ε_k,

where σ is the spin and the weights w_k add up to one. Here ΔE = +2.005 t. Both routes need a defect band that can be told apart from the host bands at every k.

**The mesh matters**

On a mesh k_j = 2π(j + s)/N in each direction, with j = 0 … N−1 and shift s, the mean cosine is the real part of

(1/N) e^{2πis/N} Σ_j e^{2πij/N}.

For N ≥ 2 the geometric sum is (1 − e^{2πi})/(1 − e^{2πi/N}) = 0, so uniform occupation gives zero for this nearest-neighbour band. The single point k = 0 gives −6t whatever you do, because there is one state and it holds the electron. Uniform occupation cannot repair a Gamma-only calculation.

The metallic result depends on the mesh more strongly:

- The 2×2×2 mesh containing Gamma has levels −6t (once), −2t (three times), 2t (three times) and 6t (once). Hence E_met = −(6 + 6 + 6 + 6)t/8 = −3t.
- The 2×2×2 mesh shifted by half a step has all components at ±π/2. Every level is then zero, and so is E_met. Cubic symmetry, together with time reversal if the defect site has no inversion centre, makes these eight points equivalent, so their levels coincide for any band with that symmetry, and metallic filling is already uniform on this mesh. A defect that lowers the symmetry can split the levels and bring part of the error back.
- The 4×4×4 meshes give −1.88t with Gamma and −2.12t shifted. The 16×16×16 mesh with Gamma gives −2.00t.

A finer mesh thus converges the metallic energy to −2.005 t, not to the isolated level. Convergence in k does not remove the error. A larger cell does, through the decay of t.

**When the error is already smaller**

*Spin polarization.* So far both spins were degenerate. Now shift the two spin bands rigidly to ε − h and ε + h, where Δ = 2h is the splitting, held fixed. Because the distribution of ε is even, the combined spectrum is symmetric and the Fermi level remains zero. The energy is

E = ⟨(ε − h) θ(h − ε)⟩ + ⟨(ε + h) θ(−h − ε)⟩.

In the second average replace ε by −ε, which the symmetry allows. It becomes ⟨(h − ε) θ(ε − h)⟩. Both terms are now minus |ε − h| on complementary ranges, so E = −⟨|ε − h|⟩. The isolated electron has energy −h, and the lowering relative to it is

⟨|ε − h|⟩ − h.

At h = 0 this is 2.005 t. For Δ ≥ 12t we have h ≥ 6t ≥ ε everywhere, so it equals ⟨h − ε⟩ − h = 0. One spin band is then full and the other empty, and a full band is uniformly occupied by itself. In between, the lowering is 0.83 t at Δ = 3t and 0.26 t at Δ = 6t. In a self-consistent calculation Δ depends on the spin moment, so inspect the occupations instead of assuming a value.

*Smearing.* Fermi–Dirac occupation at temperature T also moves towards uniform filling. For k_BT ≫ t, f ≈ 1/2 − ε/(4k_BT), and therefore

E = 2⟨εf⟩ ≈ −⟨ε²⟩/(2k_BT) = −3t²/(k_BT).

This is the band energy alone; the entropy term of the free energy is not included.

**A model for t, and what it leaves over**

To get numbers we need t as a function of L. Take defects whose potential has a very short range, in a host with one isotropic band of mass m. An isolated defect of depth E_b below the band edge has the orbital e^{−κ₀r}/r, with κ₀ = √(2mE_b)/ħ. Near the defect, rψ is proportional to 1 − κ₀r, and this slope characterizes the defect.

For the array, the energy from the band edge is −ħ²κ²/(2m), and between the defects

ψ(r) = Σ_R e^{ik·R} e^{−κ|r−R|}/|r−R|,

where lengths are now physical. Near the defect at the origin, its own term gives 1/r − κ and the others add a constant. The slope condition requires that 1/r be followed by −κ₀. In units of L, with x = κL, x₀ = κ₀L and n the nonzero lattice vectors, this reads

x = x₀ + S(x), S(x) = Σ_n e^{ik·n} e^{−x|n|}/|n|,

and the energy from the band edge is −E_b x²/x₀².

To first order x ≈ x₀ + S(x₀), so the level moves by −2E_b S/x₀. Nearest neighbours give S = 2e^{−x₀}C, where C = cos kx + cos ky + cos kz. The shift is then −(4E_b e^{−x₀}/x₀)C. Comparing with −2tC gives

t = 2E_b e^{−x₀}/x₀.

The orbitals of this model overlap, so the band centre need not stay at the isolated level. To second order x = x₀ + S + SS′, where S′ = dS/dx = −2e^{−x₀}C for nearest neighbours. With ⟨C⟩ = 0 and ⟨C²⟩ = 3/2, we have ⟨S²⟩ = 6e^{−2x₀} and ⟨SS′⟩ = −6e^{−2x₀}. Therefore

⟨x²⟩ = x₀² + 2x₀⟨SS′⟩ + ⟨S²⟩ = x₀² − (12x₀ − 6)e^{−2x₀}.

Multiplying the change by −E_b/x₀² and using t²/E_b = 4E_b e^{−2x₀}/x₀² gives

E_uni − E_isolated = (t²/E_b)(3x₀ − 3/2).

In this model, then, uniform occupation removes the error of order t and leaves a smaller one of order t²/E_b, with the opposite sign.

**Numbers for a SiC supercell**

Take cubic SiC with rough values: lattice constant 0.436 nm, mass 0.35 electron masses, relative permittivity 10. Choose a level 0.5 eV below the conduction band; it stands for no particular defect. Then κ₀ = 2.143 nm⁻¹. The 4×4×4 cell of 512 atoms has L = 1.744 nm and x₀ = 3.738, so

t = 2 × 500 meV × e^{−3.738}/3.738 = 6.37 meV,
12t = 76 meV,
2.005 t = 12.8 meV.

The complete equation for x, with further neighbours and overlap, gives a metallic energy 11.6 meV below the isolated level and a uniform energy 0.79 meV above it. The second-order formula gives (6.37²/500)(3 × 3.738 − 1.5) = 0.79 meV as well. So close an agreement is partly luck, because the formula leaves out further neighbours and higher orders; second order with all neighbours gives 0.84 meV. Halving the number of mesh points per direction from 40 to 20 changes the metallic lowering by only 0.005 meV.

Part of the difference between 12.8 and 11.6 meV is this upward shift of the band centre. Measured from the uniform energy, the metallic lowering is 11.6 + 0.8 = 12.4 meV. The remaining 0.4 meV comes mostly from a slightly smaller nearest-neighbour hopping in the complete band, 6.24 instead of 6.37 meV, and otherwise from hopping to further neighbours.

With 1000 atoms the metallic lowering is 3.9 meV and the uniform residue 0.10 meV. With 1728 atoms they are 1.3 meV and 0.013 meV. The residue falls faster because it goes as t², times a factor that grows only linearly with L.

Fermi–Dirac occupation at 300 K, where k_BT = 25.9 meV, would reduce the nearest-neighbour lowering in the 512-atom cell from 12.8 to 4.4 meV. The limiting formula gives 3 × 6.37²/25.9 = 4.7 meV, which is close although k_BT is just four times t. A computed error can therefore depend visibly on the smearing.

**Would the real electrons form this metal?**

Compare the bandwidth with the repulsion U of two electrons on one defect. The radial density of the orbital is P(r) = 2κ₀e^{−2κ₀r}, and the fraction of charge inside r is 1 − e^{−2κ₀r}. Counting each pair of shells by its outer member, with a factor 2 for the two orderings,

U = [e²/(4πε₀ε_r)] × 2∫₀^∞ P(r)(1 − e^{−2κ₀r})/r dr
= [e²/(4πε₀ε_r)] × 4κ₀ ∫₀^∞ (e^{−2κ₀r} − e^{−4κ₀r})/r dr
= 4 ln 2 × κ₀e²/(4πε₀ε_r).

The last integral is ln 2, because its integrand is the integral of e^{−cr} over c from 2κ₀ to 4κ₀, and integrating over r first leaves that of 1/c. The result is U = 0.86 eV, about 11 times 12t. This is a rough estimate with a frozen orbital and uniform screening. The mean radius of the orbital, 1/(2κ₀) = 0.23 nm, is about one Si–C bond length, where neither bulk screening nor the effective mass is reliable; weaker screening would make U larger. It exceeds the level depth of 0.5 eV, so a second electron in this orbital would lie above the conduction-band edge. Moving an electron from an isolated defect to the edge of the unperturbed conduction band costs less than U, namely the level depth of 0.5 eV. Even that is more than six times 12t, so the metal remains unlikely.

In an unpolarized metallic determinant each spin is present on a site with probability 1/2, independently of the other, so a quarter of the sites are doubly occupied. With U ≫ 12t the electrons instead stay one per defect. What remains is a weak magnetic coupling. For antiparallel spins on two neighbours, either electron can hop virtually onto the other site, and each process lowers the energy by t²/U. There are three bonds per site, so a collinear antiferromagnet gains

3 × 2t²/U = 6t²/U = 0.28 meV per defect.

The virtual hop leaves out the host states, so this is only an order of magnitude for the genuine bonding in this array. It is still far below the 12.8 meV from metallic filling.

Uniform occupation repairs the band term and nothing else. An unpolarized mean-field calculation still misses the spin polarization of a singly occupied level, and charged cells keep their electrostatic image errors. For such a level, a spin-polarized calculation with one full spin band is the better description when it can be reached.

**How far to trust the SiC figures**

Real SiC breaks the assumption of one isotropic parabolic band, and t depends exponentially on the decay constant. In the 512-atom cell, a mass of 0.25 gives t = 13.4 meV and a mass of 0.68 gives 1.05 meV. These are rough values for the light and heavy directions of a conduction valley, used here as if isotropic. They show the sensitivity and are not bounds. If the level draws equally on three such valleys, one along each cubic axis, the hopping in this model is the average over one heavy and two light directions: t = (1.05 + 2 × 13.4)/3 = 9.3 meV. The nearest-neighbour estimate 2.005 t is then about 19 meV instead of 12.8 meV. The complete three-valley equation gives a metallic energy 17 meV below the isolated level and a uniform energy 1.4 meV above it.

The level is also not shallow compared with the gap E_g, roughly 2.4 eV. In a symmetric two-band model, energies measured from midgap obey

E² = (E_g/2)² + E_g ħ²k²/(2m).

Setting k = iκ and E = E_g/2 − E_b gives ħ²κ²/(2m) = E_b(1 − E_b/E_g). For the single mass 0.35, the slower decay raises t from 6.37 to 10.8 meV if the formula for t is otherwise kept, and the metallic error to about 22 meV. The prefactor of t would change as well. Moreover, the 2.4 eV gap of cubic SiC is indirect, while a two-band model for a conduction valley at X couples states at the same k, across the larger direct gap there; a gap of 4.5 eV in the same formula gives only t = 8.4 meV. These figures show only the sensitivity to the decay constant.

So do not take t from this model for a production calculation. Read the width W of the defect band from your own calculation, between Gamma and the zone corner. If the band follows the nearest-neighbour form, t = W/12. On a dense mesh with little smearing, the unpolarized metallic error is then 2.005W/12, or about W/6. For another band shape, a coarser mesh or larger smearing, use the k-sum for ΔE given above with the occupations of your own unpolarized calculation. Add ΔE to the total energy without the electronic entropy term, not to the free energy or to an energy extrapolated to zero smearing. In the 512-atom example at 300 K, the entropy term alone is about 34 meV. A Gamma-only calculation cannot be corrected in this way. The numerical output below lists most of the values used here.

Table of computed values

```
<|e|>/t, Bessel integral: 2.00484
<|e|>/t, 160^3 mesh: 2.00484
Integral of (1-J0^3)/u^2: 1.57460
<e^2>/t^2: 6.000; <e^4>/t^4: 90.000; excess: -0.500
Gaussian estimate: 1.9544 t; with 4th cumulant: 1.9951 t
Rigorous bracket: 1.5492 t to 2.4495 t
Bond order per spin, infinite lattice: 0.1671
Bond order per spin, 6^3 cluster: 0.1667
Mesh, shift (steps): metallic energy/t, uniform energy/t
  1^3, 0.0: -6.0000, -6.0000
  2^3, 0.0: -3.0000, 0.0000
  2^3, 0.5: -0.0000, 0.0000
  4^3, 0.0: -1.8750, 0.0000
  4^3, 0.5: -2.1213, 0.0000
  8^3, 0.0: -1.9787, 0.0000
  16^3, 0.0: -2.0015, 0.0000
Spin splitting/t: lowering/t
  0: 2.0049
  3: 0.8263
  6: 0.2558
  12: 0.0000
SiC inputs: a = 0.436 nm, mass = 0.35 m_e, eps_r = 10
Level depth: 0.5 eV; gap: 2.4 eV; kappa: 2.1432 1/nm
Cell 4^3, 512 atoms: L = 1.744 nm, kappa L = 3.738
  t = 6.370 meV; 12 t = 76.44 meV; 2.005 t = 12.77 meV
  complete band: metallic lowering 11.62 meV, width 75.9 meV
  complete band: uniform energy minus isolated +0.792 meV
Cell 5^3, 1000 atoms: L = 2.180 nm, kappa L = 4.672
  t = 2.002 meV; 12 t = 24.02 meV; 2.005 t = 4.01 meV
  complete band: metallic lowering 3.86 meV, width 24.2 meV
  complete band: uniform energy minus isolated +0.101 meV
Cell 6^3, 1728 atoms: L = 2.616 nm, kappa L = 5.607
  t = 0.655 meV; 12 t = 7.86 meV; 2.005 t = 1.31 meV
  complete band: metallic lowering 1.29 meV, width 7.9 meV
  complete band: uniform energy minus isolated +0.013 meV
Main cell, second-order uniform residue: +0.788 meV
Mesh 20^3 minus 40^3, metallic lowering: -0.0049 meV
Mesh 20^3 minus 40^3, uniform energy: -8.9e-16 meV
Second/first neighbour hopping, main cell: 0.150
t for mass 0.25: 13.44 meV; for 0.68: 1.05 meV
t with two-band decay: 10.81 meV
On-site repulsion U: 0.856 eV; U/(12 t): 11.2
Antiferromagnetic energy per defect: -0.284 meV
k_B T at 300 K: 25.85 meV; lowering then: 4.39 meV
```
